# Why surface core levels shift oppositely in early and late transition metals: a numerical check

```python
"""Surface core-level shift of a transition metal from d-band narrowing.

Result under test: for rectangular d bands (10 states per atom) of width W_b in
the bulk and W_s at the surface, with a common Fermi level and equal d count N,
    D = (W_b - W_s) * (1/2 - N/10)
is the surface-minus-bulk core binding energy (positive = deeper at surface),
if the core level moves rigidly with the d-band centre.
Symbols: Z_b, Z_s neighbour numbers; U repulsion per added d electron;
mu Fermi level. Energies in eV; slab lengths in nearest-neighbour distances.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq, root
from scipy.special import expit
from pyscf import gto, scf

W_b, Z_b, Z_s = 8.0, 12, 9
U_rep = 3.0            # eV per electron, round value
xi = 0.4               # eV, spin-orbit parameter, round value
contraction = 0.02     # inward relaxation of top layer spacing, round value
kT = constants.k * 300.0 / constants.e
W_s = W_b * np.sqrt(Z_s / Z_b)


def shift_formula(N, wide=W_b, narrow=W_s):
    return (wide - narrow) * (0.5 - N / 10)


# ---------- rectangular band represented by explicit levels ----------
M = 20000
unit_levels = (np.arange(M) + 0.5) / M - 0.5


def charge(width, centre, mu):
    return 10 * np.mean(expit((mu - centre - width * unit_levels) / kT))


def band_energy(width, N):
    """Energy of N electrons relative to N times the band centre, at T = 0."""
    filled = int(round(N * M / 10))
    return 10 / M * width * np.sum(unit_levels[:filled])


def surface_energy(N):
    return band_energy(W_s, N) - band_energy(W_b, N)


print(f"Bulk d-band width: {W_b:.3f} eV")
print(f"Surface and bulk neighbours: {Z_s}, {Z_b}")
print(f"Surface d-band width: {W_s:.3f} eV")
print(f"Width difference: {W_b - W_s:.3f} eV")
print(f"Repulsion U: {U_rep:.1f} eV per electron")
thermal_error = 0.0
for name, N in (("early", 3), ("late", 8)):
    mu = brentq(lambda x: charge(W_b, 0.0, x) - N, -W_b, W_b, xtol=1e-12)
    centre = brentq(lambda c: charge(W_s, c, mu) - N, -W_b, W_b, xtol=1e-12)
    D = shift_formula(N)
    thermal_error = max(thermal_error, abs(-centre - D))
    assert abs(-centre - D) < 1e-4

    excess = charge(W_s, 0.0, mu) - N
    excess_formula = 10 * (N / 10 - 0.5) * (W_b / W_s - 1)
    assert abs(excess - excess_formula) < 1e-3

    partial = brentq(lambda c: c - U_rep * (charge(W_s, c, mu) - N),
                     -W_b, W_b, xtol=1e-12)
    assert abs(-partial - D * U_rep / (U_rep + W_s / 10)) < 1e-4

    h = 0.01
    slope = (surface_energy(N + h) - surface_energy(N - h)) / (2 * h)
    parabola = 5 * (W_b - W_s) * N / 10 * (1 - N / 10)
    assert abs(slope - D) < 1e-3
    assert abs(surface_energy(N) - parabola) < 1e-3
    step = surface_energy(N + 1) - surface_energy(N)

    print(f"{name} N={N}: bulk Fermi level minus centre: {mu:+.3f} eV")
    print(f"{name}: surface charge change, frozen centre: {excess:+.3f} electrons")
    print(f"{name}: d-centre shift, neutral surface: {centre:+.3f} eV")
    print(f"{name}: core binding shift D: {-centre:+.3f} eV = {-1000*centre:+.0f} meV")
    print(f"{name}: D with finite U: {-partial:+.3f} eV")
    print(f"{name}: charge left with finite U: {partial / U_rep:+.3f} electrons")
    print(f"{name}: band surface energy: {surface_energy(N):.3f} eV per atom")
    print(f"{name}: its slope dg/dN: {slope:+.3f} eV per electron")
    print(f"{name}: next-element step g(N+1)-g(N): {step:+.3f} eV")
step_low = surface_energy(5) - surface_energy(4)
step_high = surface_energy(6) - surface_energy(5)
step_zero = 4 + step_low / (step_low - step_high)
assert abs(step_zero - 4.5) < 1e-3
print(f"Next-element step changes sign at N = {step_zero:.2f}")
print(f"Largest 300 K deviation from D: {thermal_error:.1e} eV")

# ---------- angular momentum matrices for l = 2 ----------
m = np.arange(2, -3, -1)
raising = np.diag(np.sqrt(6.0 - m[1:] * (m[1:] + 1)), 1).astype(complex)
L = [(raising + raising.T) / 2, (raising - raising.T) / 2j,
     np.diag(m).astype(complex)]
one = np.eye(5)

# ---------- five-orbital fcc(111) tight-binding slab ----------
# Hopping ratios sigma:pi:delta = -6:4:-1; scale gives bulk variance W_b^2/12.
scale = np.sqrt(5 * W_b**2 / 12 / (Z_b * (6**2 + 2 * 4**2 + 2 * 1**2)))


def hopping(R):
    """Hop diagonal in angular momentum about the bond axis."""
    n = R / np.linalg.norm(R)
    Q = sum(n[i] * L[i] for i in range(3))
    Q = Q @ Q                                  # eigenvalues 0, 1, 4
    sigma = (Q - one) @ (Q - 4 * one) / 4
    pi_part = Q @ (4 * one - Q) / 3
    delta = Q @ (Q - one) / 12
    return scale * (-6 * sigma + 4 * pi_part - delta)


height = np.sqrt(2 / 3)
up = np.array([[0, 1 / np.sqrt(3), height],
               [0.5, -0.5 / np.sqrt(3), height],
               [-0.5, -0.5 / np.sqrt(3), height]])
flat = np.array([up[i] - up[j] for i in range(3) for j in range(3) if i != j])


def bloch_sum(k, vectors):
    return sum(np.exp(1j * k @ R)[:, None, None] * hopping(R) for R in vectors)


smear = 0.1            # eV, numerical smearing for the k meshes
nb = 16
g = (np.arange(nb) + 0.5) / nb
mesh = np.array(np.meshgrid(g, g, g, indexing="ij")).reshape(3, -1).T
k_bulk = mesh @ (2 * np.pi * np.linalg.inv(up).T)
bulk_levels = np.linalg.eigvalsh(
    bloch_sum(k_bulk, np.vstack([flat, up, -up])))


def bulk_centre(N):
    """Band centroid relative to the Fermi level for N electrons."""
    return brentq(lambda c: 10 * np.mean(expit(-(bulk_levels + c) / smear)) - N,
                  -2 * W_b, 2 * W_b)


layers, ns = 7, 12
plane = np.array([[1.0, 0.0], [0.5, np.sqrt(3) / 2]])
g = (np.arange(ns) + 0.5) / ns
# Half the mesh suffices: k and -k give equal layer charges.
mesh = np.array(np.meshgrid(g[:ns // 2], g, indexing="ij")).reshape(2, -1).T
k_slab = np.zeros((len(mesh), 3))
k_slab[:, :2] = mesh @ (2 * np.pi * np.linalg.inv(plane).T)
H_flat, H_up = bloch_sum(k_slab, flat), bloch_sum(k_slab, up)
H0 = np.zeros((len(mesh), 5 * layers, 5 * layers), complex)
for a in range(layers):
    s = slice(5 * a, 5 * a + 5)
    H0[:, s, s] = H_flat
    if a + 1 < layers:
        t = slice(5 * a + 5, 5 * a + 10)
        H0[:, s, t] = H_up
        H0[:, t, s] = H_up.conj().transpose(0, 2, 1)

# Variance of the local density of states, from the Hamiltonian itself.
variance = np.mean(np.sum(abs(H0)**2, axis=2), axis=0)
variance = variance.reshape(layers, 5).mean(axis=1)
width_ratio = np.sqrt(variance[0] / variance[layers // 2])
assert abs(width_ratio - np.sqrt(Z_s / Z_b)) < 1e-8
assert abs(np.sqrt(12 * np.var(bulk_levels)) - W_b) < 1e-6
print(f"Slab sigma hopping: {-6 * scale:.3f} eV")
print(f"Slab surface/bulk rms width ratio: {width_ratio:.4f}")


def layer_charges(half):
    onsite = np.concatenate([half, half[-2::-1]])
    H = H0 + np.diag(np.repeat(onsite, 5))
    E, C = np.linalg.eigh(H)
    weight = np.einsum("kin,kn->i", abs(C)**2, expit(-E / smear))
    return 2 * weight.reshape(layers, 5).sum(axis=1)[:len(half)] / len(mesh)


counts = np.arange(2, 10)
slab_shift, middle_error = [], []
print("Core binding shifts in eV: rectangle / scaled fcc shape / slab")
for N in counts:
    c_bulk = bulk_centre(N)
    start = np.full(layers // 2 + 1, c_bulk)
    start[0] -= shift_formula(N)
    solution = root(lambda u: layer_charges(u) - N, start, tol=1e-5)
    assert np.max(abs(solution.fun)) < 1e-3
    slab_shift.append(c_bulk - solution.x[0])
    middle_error.append(abs(solution.x[-1] - c_bulk))
    scaled = (1 - width_ratio) * c_bulk
    print(f"  N={N}: {shift_formula(N):+.3f} / {scaled:+.3f} / {slab_shift[-1]:+.3f}")
slab_shift = np.array(slab_shift)
assert np.all(slab_shift[counts <= 3] > 0)
assert np.all(slab_shift[counts >= 8] < 0)
i = int(np.argmax(slab_shift < 0))
crossing = counts[i - 1] + slab_shift[i - 1] / (slab_shift[i - 1] - slab_shift[i])
print(f"Slab shift first changes sign near N = {crossing:.2f}")
print(f"Largest middle-layer offset from bulk: {max(middle_error):.3f} eV")

# ---------- does a core level follow the d level? free Zn and Zn2+ ----------
orbital = []
for ion_charge in (0, 2):
    atom = gto.M(atom="Zn 0 0 0", basis="def2-tzvp", charge=ion_charge, verbose=0)
    field = scf.RHF(atom)
    field.kernel()
    assert field.converged
    orbital.append(np.sort(field.mo_energy[field.mo_occ > 0]))
hartree = constants.physical_constants["Hartree energy in eV"][0]
core_move = hartree * (orbital[1][2:5].mean() - orbital[0][2:5].mean())
d_move = hartree * (orbital[1][9:14].mean() - orbital[0][9:14].mean())
# The claim is approximate: penetration, exchange and relaxation differ.
assert abs(core_move / d_move - 1) < 0.25
print(f"Zn, 4s charge removed: 2p level moves {core_move:.2f} eV")
print(f"Zn, 4s charge removed: 3d level moves {d_move:.2f} eV")
print(f"Zn: ratio of 2p to 3d movement: {core_move / d_move:.3f}")

# ---------- sizes of further neglected effects ----------
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.diag([1, -1])]
LS = sum(np.kron(L[i], pauli[i] / 2) for i in range(3))
so_variance = xi**2 * np.trace(LS @ LS).real / 10
wide = np.sqrt(W_b**2 + 12 * so_variance)
narrow = np.sqrt(W_s**2 + 12 * so_variance)
print(f"Spin-orbit parameter: {xi:.2f} eV")
print(f"Spin-orbit changes D by {100 * ((wide-narrow)/(W_b-W_s) - 1):+.1f} %")

bond = np.sqrt(1 / 3 + (height * (1 - contraction))**2)
# d hopping falls as the fifth power of distance; its square as the tenth.
W_relaxed = W_b * np.sqrt((6 + 3 * bond**-10) / Z_b)
print(f"Top-layer contraction: {100 * contraction:.1f} %")
print(f"Relaxed surface width: {W_relaxed:.3f} eV")
print(f"Relaxation changes D by {100 * ((W_b-W_relaxed)/(W_b-W_s) - 1):+.1f} %")
print("success")
```

Output:

```
Bulk d-band width: 8.000 eV
Surface and bulk neighbours: 9, 12
Surface d-band width: 6.928 eV
Width difference: 1.072 eV
Repulsion U: 3.0 eV per electron
early N=3: bulk Fermi level minus centre: -1.600 eV
early: surface charge change, frozen centre: -0.309 electrons
early: d-centre shift, neutral surface: -0.214 eV
early: core binding shift D: +0.214 eV = +214 meV
early: D with finite U: +0.174 eV
early: charge left with finite U: -0.058 electrons
early: band surface energy: 1.125 eV per atom
early: its slope dg/dN: +0.214 eV per electron
early: next-element step g(N+1)-g(N): +0.161 eV
late N=8: bulk Fermi level minus centre: +2.400 eV
late: surface charge change, frozen centre: +0.464 electrons
late: d-centre shift, neutral surface: +0.322 eV
late: core binding shift D: -0.322 eV = -322 meV
late: D with finite U: -0.261 eV
late: charge left with finite U: +0.087 electrons
late: band surface energy: 0.857 eV per atom
late: its slope dg/dN: -0.322 eV per electron
late: next-element step g(N+1)-g(N): -0.375 eV
Next-element step changes sign at N = 4.50
Largest 300 K deviation from D: 2.8e-16 eV
Slab sigma hopping: -1.069 eV
Slab surface/bulk rms width ratio: 0.8660
Core binding shifts in eV: rectangle / scaled fcc shape / slab
  N=2: +0.322 / +0.331 / +0.372
  N=3: +0.214 / +0.221 / +0.346
  N=4: +0.107 / +0.081 / +0.003
  N=5: +0.000 / -0.030 / -0.040
  N=6: -0.107 / -0.149 / -0.171
  N=7: -0.214 / -0.234 / -0.276
  N=8: -0.322 / -0.319 / -0.404
  N=9: -0.429 / -0.395 / -0.439
Slab shift first changes sign near N = 4.07
Largest middle-layer offset from bulk: 0.032 eV
Zn, 4s charge removed: 2p level moves -20.27 eV
Zn, 4s charge removed: 3d level moves -20.47 eV
Zn: ratio of 2p to 3d movement: 0.990
Spin-orbit parameter: 0.40 eV
Spin-orbit changes D by -2.5 %
Top-layer contraction: 2.0 %
Relaxed surface width: 7.092 eV
Relaxation changes D by -15.2 %
success
```
